# How pressure metallizes layered MoS2: sulfur coupling in a two-layer chain: a numerical check

```python
# RESULT UNDER TEST: in a chain of S-Mo-S layers (two layers per cell) the
# interlayer S pz hopping t moves the band edges exactly as a shift x of the
# sulfur level would: x = +t for the valence top at Gamma, x = -(2/3)t for the
# conduction bottom at Q. Compression increases t, and with the steep exponential
# growth assumed here (decay length 0.09 nm) the edges come to overlap. If t grew
# only as slowly as the atomic S 3pz overlap, the gap would stay open.
# Energies in eV from the S pz level, lengths in nm, pressures in GPa.
# d_level: Mo d energy; v: Mo-S coupling; hop: interlayer S-S Bloch hopping;
# kc: phase over the two-layer cell. Parameters are rough and round.
# Only S pz is kept, although the real Q state has much S px, py character.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

D_GAMMA, V_GAMMA = 2.0, 1.6
D_Q, V_Q = 4.2, 2.0
T0, DECAY = 1.6, 0.09            # ambient hopping, its decay length
D0, S0, A0 = 0.615, 0.30, 0.316  # layer spacing, S-S sheet gap, lattice constant
M0, M1 = 50.0, 15.0              # c-axis stiffness and its pressure slope
MASS_H, MASS_E, VALLEYS = 0.7, 0.6, 6
K_BELOW_Q = 0.2                  # single-layer conduction edge: K below Q
INPLANE_STIFF = 400.0            # pressure per unit in-plane strain
DEFORMATION = 5.0                # gap shift per unit in-plane strain
EPS_R, TEMP = 12.0, 300.0

angles = np.deg2rad([90, 210, 330])
neighbours = A0 / np.sqrt(3) * np.column_stack([np.cos(angles), np.sin(angles)])
K_POINT = np.array([4 * np.pi / (3 * A0), 0.0])


def registry(q):
    """Bloch sum over the three facing S neighbours, divided by three."""
    return np.exp(1j * neighbours @ np.asarray(q)).sum() / 3


F_GAMMA = registry([0, 0])
F_Q = registry(K_POINT / 2)
F_K = registry(K_POINT)
FQ = abs(F_Q)


def cell_bands(d_level, v, hop, kc):
    """Six bands of the two-layer cell by diagonalization."""
    kc = np.atleast_1d(kc)
    h = np.zeros((len(kc), 6, 6), complex)
    for b in (0, 3):
        d, u = b + 1, b + 2
        h[:, d, d] = d_level
        h[:, b, d] = h[:, d, b] = -v
        h[:, u, d] = h[:, d, u] = v
    h[:, 2, 3], h[:, 3, 2] = hop, np.conj(hop)
    h[:, 5, 0] = np.conj(hop) * np.exp(1j * kc)
    h[:, 0, 5] = np.conj(h[:, 5, 0])
    return np.linalg.eigvalsh(h)


def edge(d_level, v, x):
    """Upper level when the sulfur level is shifted by x."""
    return (d_level + x) / 2 + np.sqrt(((d_level - x) / 2)**2 + 2 * v**2)


def sulfur_weight(d_level, v, x):
    half = (d_level - x) / 2
    return 0.5 * (1 - half / np.sqrt(half**2 + 2 * v**2))


def layer_matrix(d_level, v):
    return np.array([[0, -v, 0], [-v, d_level, v], [0, v, 0]], float)


def stack_levels(d_level, v, hop, n):
    """Levels of an isolated stack of n layers."""
    h = np.kron(np.eye(n), layer_matrix(d_level, v))
    for i in range(n - 1):
        h[3*i + 2, 3*i + 3] = h[3*i + 3, 3*i + 2] = hop
    return np.linalg.eigvalsh(h)


def spacing(p):
    return D0 * (1 + M1 * p / M0)**(-1 / M1)


def hopping(p, decay=DECAY, share=1.0):
    return T0 * np.exp(share * (D0 - spacing(p)) / decay)


def gap(p, decay=DECAY, share=1.0, deform=0.0, bond=False):
    t = hopping(p, decay, share)
    strain = p / INPLANE_STIFF
    factor = 1.0
    if bond:  # pd coupling varies as bond length to the power -3.5
        half, lateral = (D0 - S0) / 2, A0 / np.sqrt(3)
        new = np.hypot(half, lateral * (1 - strain))
        factor = (np.hypot(half, lateral) / new)**3.5
    return (edge(D_Q, V_Q * factor, -FQ * t)
            - edge(D_GAMMA, V_GAMMA * factor, t) + deform * strain)


def closing(**options):
    return brentq(lambda p: gap(p, **options), 0.1, 100)


grid = np.linspace(-np.pi, np.pi, 401)


def diagonalized_gap(p):
    t = hopping(p)
    return (cell_bands(D_Q, V_Q, F_Q * t, grid)[:, 4].min()
            - cell_bands(D_GAMMA, V_GAMMA, F_GAMMA * t, grid)[:, 5].max())


# Registry factors, and exact edges against diagonalization over the zone
assert abs(F_GAMMA - 1) < 1e-12 and abs(FQ - 2/3) < 1e-12 and abs(F_K) < 1e-12
p_close = closing()
t_close = hopping(p_close)
for t in (0.5, T0, 3.0, t_close):
    val = cell_bands(D_GAMMA, V_GAMMA, F_GAMMA * t, grid)[:, 5]
    con = cell_bands(D_Q, V_Q, F_Q * t, grid)[:, 4]
    assert abs(val.max() - edge(D_GAMMA, V_GAMMA, t)) < 1e-10
    assert abs(con.min() - edge(D_Q, V_Q, -FQ * t)) < 1e-10
    assert abs(grid[val.argmax()]) < 1e-9 and abs(grid[con.argmin()]) < 1e-9

# Dispersion cubic at a general momentum, where the registry factor is complex
f_general = registry([2.0, 8.0])
assert abs(f_general.imag) > 1e-3
h_general = abs(f_general) * 2.0
for phase in (0.4, 1.3, 2.6):
    roots = []
    for theta in (phase / 2, phase / 2 + np.pi):
        roots.extend(np.roots([1, -D_Q, -h_general**2 - 2 * V_Q**2,
                               D_Q * h_general**2
                               + 2 * V_Q**2 * h_general * np.cos(theta)]).real)
    direct = cell_bands(D_Q, V_Q, f_general * 2.0, phase)[0]
    assert np.allclose(np.sort(roots), direct, atol=1e-8)

# Weak coupling: sulfur weight gives the bulk shift, a bilayer gets half of it
small = 1e-4
weights = []
for d_level, v, sign in ((D_GAMMA, V_GAMMA, 1), (D_Q, V_Q, -1)):
    vector = np.linalg.eigh(layer_matrix(d_level, v))[1][:, -1]
    weight = vector[0]**2 + vector[2]**2
    weights.append(weight)
    column = 5 if sign == 1 else 4
    bulk = cell_bands(d_level, v, small, 0.0)[0, column]
    pair = stack_levels(d_level, v, small, 2)[-1 if sign == 1 else -2]
    base = np.linalg.eigvalsh(layer_matrix(d_level, v))[-1]
    assert abs(sign * (bulk - base) / small - weight) < 1e-3
    assert abs((pair - base) / (bulk - base) - 0.5) < 1e-3

# A thick isolated stack approaches the periodic chain
thick_v = stack_levels(D_GAMMA, V_GAMMA, T0, 60)[-1]
thick_c = stack_levels(D_Q, V_Q, FQ * T0, 60)[-60]
assert abs(thick_c - thick_v - gap(0.0)) < 0.01

# Compression law against numerical integration of its differential equation
flow = solve_ivp(lambda p, d: -d / (M0 + M1 * p), (0, p_close), [D0],
                 rtol=1e-10, atol=1e-12)
assert abs(flow.y[0, -1] - spacing(p_close)) < 1e-7

# Sign change and pressure slope of the diagonalized gap
assert diagonalized_gap(p_close - 0.1) > 0 > diagonalized_gap(p_close + 0.1)


def slope_formula(p):
    t = hopping(p)
    total = (sulfur_weight(D_GAMMA, V_GAMMA, t)
             + FQ * sulfur_weight(D_Q, V_Q, -FQ * t))
    return -total * t * spacing(p) / (DECAY * (M0 + M1 * p))


for p in (2.0, p_close):
    numeric = (diagonalized_gap(p + 0.01) - diagonalized_gap(p - 0.01)) / 0.02
    assert abs(numeric / slope_formula(p) - 1) < 1e-4

# Carriers from the full kz dispersion, parabolic in the plane
DOS = const.m_e / (np.pi * const.hbar**2) * const.e * 1e-18  # per eV nm^2
fine = np.linspace(-np.pi, np.pi, 12000, endpoint=False)


def carriers(p):
    t, cell = hopping(p), 2 * spacing(p)
    hole = cell_bands(D_GAMMA, V_GAMMA, F_GAMMA * t, fine)[:, 4:]
    elec = cell_bands(D_Q, V_Q, F_Q * t, fine)[:, 4:]

    def holes(mu):
        return MASS_H * DOS / cell * np.clip(hole - mu, 0, None).sum(1).mean()

    def electrons(mu):
        return (VALLEYS * MASS_E * DOS / cell
                * np.clip(mu - elec, 0, None).sum(1).mean())

    mu = brentq(lambda m: holes(m) - electrons(m), elec.min(), hole.max(),
                xtol=1e-13)
    return holes(mu), hole.max() - mu, mu - elec.min()


def pocket(d_level, v, x, filling, mass, valleys, p):
    """Ellipsoidal pocket filled to a small energy from its edge."""
    e = edge(d_level, v, x)
    curvature = 2 * v**2 * abs(x) / ((e + x) * (2 * e - d_level - x))
    return (valleys * mass * DOS / (2 * np.pi * spacing(p)) * 4 / 3
            * filling * np.sqrt(2 * filling / curvature))


p_small = brentq(lambda p: gap(p) + 0.005, p_close, p_close + 5)
n_small, fill_h, fill_e = carriers(p_small)
t_small = hopping(p_small)
n_h = pocket(D_GAMMA, V_GAMMA, t_small, fill_h, MASS_H, 1, p_small)
n_e = pocket(D_Q, V_Q, -FQ * t_small, fill_e, MASS_E, VALLEYS, p_small)
assert abs(n_h / n_small - 1) < 0.02    # band is not exactly parabolic
assert abs(n_e / n_small - 1) < 0.02

# Range of validity and roles of the two edges
ev0, ec0 = edge(D_GAMMA, V_GAMMA, 0), edge(D_Q, V_Q, 0)
ev1, ec1 = edge(D_GAMMA, V_GAMMA, t_close), edge(D_Q, V_Q, -FQ * t_close)
assert ec1 > FQ * t_close
assert ec0 - ec1 > K_BELOW_Q            # Q lies below the unmoved K edge
p_valence = brentq(lambda p: ec0 - edge(D_GAMMA, V_GAMMA, hopping(p)), 0.1, 100)
assert p_valence > p_close
pair_gap = (stack_levels(D_Q, V_Q, FQ * t_close, 2)[-2]
            - stack_levels(D_GAMMA, V_GAMMA, t_close, 2)[-1])
assert pair_gap > 0
t_linear = (ec0 - ev0) / (weights[0] + FQ * weights[1])

sheet_gap = S0 - D0 + spacing(p_close)
n_after, fill_h, fill_e = carriers(p_close + 5)
kt = const.k * TEMP / const.e
reduced = MASS_H * MASS_E / (MASS_H + MASS_E)
rydberg = const.value('Rydberg constant times hc in eV')
binding = rydberg * reduced / EPS_R**2
p_thermal = brentq(lambda p: gap(p) - 4 * kt, 0.1, p_close)

print(f"Gamma inputs: d level {D_GAMMA} eV, coupling {V_GAMMA} eV")
print(f"Q inputs: d level {D_Q} eV, coupling {V_Q} eV")
print(f"ambient hopping {T0} eV, decay length {DECAY} nm")
print(f"ambient spacing {D0} nm, S sheet gap {S0} nm, a {A0} nm")
print(f"c stiffness {M0} GPa, pressure slope {M1}")
print(f"masses: hole {MASS_H}, electron {MASS_E} m_e; Q valleys {VALLEYS}")
print(f"registry factor Gamma, Q, K: {abs(F_GAMMA):.3f} {FQ:.3f} {abs(F_K):.3f}")
print(f"single-layer edges Gamma, Q: {ev0:.3f} {ec0:.3f} eV")
print(f"single-layer Gamma-Q gap: {ec0 - ev0:.3f} eV")
print(f"single-layer S weights Gamma, Q: {weights[0]:.3f} {weights[1]:.3f}")
print("P (GPa), D (nm), t (eV), Ev (eV), Ec (eV), Gamma-Q gap (eV):")
for p in (0, 5, 10, 15, 20, 25, 30):
    t = hopping(p)
    print(f"  {p:2d} {spacing(p):.4f} {t:.3f} {edge(D_GAMMA, V_GAMMA, t):.3f}"
          f" {edge(D_Q, V_Q, -FQ * t):.3f} {gap(p):.3f}")
print(f"closing pressure: {p_close:.2f} GPa = {10 * p_close:.0f} kbar")
print(f"closing hopping: {t_close:.3f} eV; linear law: {t_linear:.3f} eV")
print(f"closing spacing: {spacing(p_close):.4f} nm, sheet gap {sheet_gap:.4f} nm")
print(f"S-S distance at closing: {np.hypot(sheet_gap, A0/np.sqrt(3)):.3f} nm")
print(f"edge energy at closing: {ev1:.3f} eV")
print(f"valence rise from single layer: {ev1 - ev0:.3f} eV")
print(f"conduction drop from single layer: {ec0 - ec1:.3f} eV")
print(f"S weights at closing Gamma, Q: {sulfur_weight(D_GAMMA, V_GAMMA, t_close):.3f}"
      f" {sulfur_weight(D_Q, V_Q, -FQ * t_close):.3f}")
print(f"gap slope at 0 GPa: {1000 * slope_formula(0):.1f} meV/GPa")
print(f"gap slope at closing: {1000 * slope_formula(p_close):.1f} meV/GPa")
print(f"Gamma-Q closing if only valence edge moves (K edge ignored): {p_valence:.2f} GPa")
print(f"isolated bilayer Gamma-Q gap at closing spacing: {pair_gap:.3f} eV")
print(f"single-layer K edge below Q (input): {K_BELOW_Q} eV")
print(f"overlap 5 GPa past closing: {-gap(p_close + 5):.3f} eV")
print(f"hole, electron filling there: {fill_h:.3f} {fill_e:.3f} eV")
print(f"density of each carrier there: {n_after * 1e21:.2e} cm^-3")
print(f"closing, decay 0.08 nm: {closing(decay=0.08):.2f} GPa")
print(f"closing, decay 0.10 nm: {closing(decay=0.10):.2f} GPa")
print(f"closing, layers take 20% of shrinkage: {closing(share=0.8):.2f} GPa")
print(f"in-plane stiffness (input): {INPLANE_STIFF:.0f} GPa")
print(f"in-plane strain at closing: {100 * p_close / INPLANE_STIFF:.1f} %")
print(f"closing with stronger Mo-S coupling: {closing(bond=True):.2f} GPa")
print(f"deformation potential (input): {DEFORMATION / 100:.2f} eV per %")
print(f"closing, strain widens gap: {closing(deform=DEFORMATION):.2f} GPa")
print(f"closing, strain narrows gap: {closing(deform=-DEFORMATION):.2f} GPa")
print(f"thermal energy at {TEMP:.0f} K: {1000 * kt:.1f} meV")
print(f"pressure where gap is 4 kT: {p_thermal:.2f} GPa")
print(f"exciton binding, in-plane masses in all directions, permittivity {EPS_R:.0f}: {1000 * binding:.1f} meV")
print(f"exciton pressure half-window: {binding / abs(slope_formula(p_close)):.2f} GPa")
print("OK")
```

Printed output:

```
Gamma inputs: d level 2.0 eV, coupling 1.6 eV
Q inputs: d level 4.2 eV, coupling 2.0 eV
ambient hopping 1.6 eV, decay length 0.09 nm
ambient spacing 0.615 nm, S sheet gap 0.3 nm, a 0.316 nm
c stiffness 50.0 GPa, pressure slope 15.0
masses: hole 0.7, electron 0.6 m_e; Q valleys 6
registry factor Gamma, Q, K: 1.000 0.667 0.000
single-layer edges Gamma, Q: 3.474 5.623 eV
single-layer Gamma-Q gap: 2.149 eV
single-layer S weights Gamma, Q: 0.298 0.202
P (GPa), D (nm), t (eV), Ev (eV), Ec (eV), Gamma-Q gap (eV):
   0 0.6150 1.600 4.072 5.431 1.360
   5 0.5786 2.399 4.471 5.351 0.880
  10 0.5607 2.925 4.772 5.303 0.531
  15 0.5489 3.334 5.026 5.268 0.242
  20 0.5402 3.674 5.250 5.240 -0.010
  25 0.5332 3.969 5.452 5.217 -0.235
  30 0.5275 4.231 5.638 5.198 -0.440
closing pressure: 19.80 GPa = 198 kbar
closing hopping: 3.662 eV; linear law: 4.968 eV
closing spacing: 0.5405 nm, sheet gap 0.2255 nm
S-S distance at closing: 0.290 nm
edge energy at closing: 5.241 eV
valence rise from single layer: 1.767 eV
conduction drop from single layer: 0.381 eV
S weights at closing Gamma, Q: 0.672 0.119
gap slope at 0 GPa: -122.9 meV/GPa
gap slope at closing: -47.7 meV/GPa
Gamma-Q closing if only valence edge moves (K edge ignored): 29.57 GPa
isolated bilayer Gamma-Q gap at closing spacing: 0.648 eV
single-layer K edge below Q (input): 0.2 eV
overlap 5 GPa past closing: 0.226 eV
hole, electron filling there: 0.159 0.068 eV
density of each carrier there: 1.58e+20 cm^-3
closing, decay 0.08 nm: 15.08 GPa
closing, decay 0.10 nm: 25.83 GPa
closing, layers take 20% of shrinkage: 35.82 GPa
in-plane stiffness (input): 400 GPa
in-plane strain at closing: 4.9 %
closing with stronger Mo-S coupling: 19.27 GPa
deformation potential (input): 0.05 eV per %
closing, strain widens gap: 27.64 GPa
closing, strain narrows gap: 15.83 GPa
thermal energy at 300 K: 25.9 meV
pressure where gap is 4 kT: 17.68 GPa
exciton binding, in-plane masses in all directions, permittivity 12: 30.5 meV
exciton pressure half-window: 0.64 GPa
OK
```
